QUESTION

Time step, run length and broadening in real-time relativistic TDDFT at the Pt L3 edge

I propagate the four-component Dirac–Kohn–Sham equation after a weak delta kick κ and want the absorption of a Pt cluster near the L3 edge, around 11.6 keV. I was told three things. The spectrum S(ω) is ω times the imaginary part of the Fourier transform of δμ(t) exp(−Γt)/κ. The resolution is about 2π/T for a run of length T. The time step must stay below π/(2c²), because of the gap 2c² between the electronic and the negative-energy states. Where do these rules come from? Does the exponential midpoint rule break down if my step is longer, and does a run aimed at 11.6 keV have to follow the gap at all?

ANSWER

In short: the damped transform gives lines of half width Γ, and T must be long enough for that damping to finish. The bound π/(2c²) is a sampling condition for oscillations at the gap frequency. A longer step leaves the propagation unitary, but it folds those oscillations down to false, lower frequencies. The derivation follows.

0. Premises and conventions

Atomic units are used (ħ = mₑ = e = 1), so c = 1/α = 137.036 and the unit of time is ħ/Eₕ. The Fourier kernel is exp(+iωt).

(a) The system is finite, its nuclei are fixed, and its occupations are 0 or 1. The occupied orbitals obey

    i ∂ψ_i/∂t = h[n] ψ_i,   h[n] = c α·p + (β − 1)c² + v[n].

The potential v is real, local, and a smooth functional of the density n at the same instant (adiabatic approximation). It vanishes far away, so the upper continuum starts at 0 and the lower one ends at −2c². The gap is 2c² = 37558 hartree.

(b) Before the kick, the ψ_i are eigenorbitals φ_i of h₀ with energies ε_i. Negative-energy orbitals are empty and count among the unoccupied orbitals φ_a.

(c) The field E(t) = κδ(t) points along x and adds −μE(t) to h, with μ = −x for an electron.

1. The kick

Integrate the equation of motion over an interval around t = 0 and let the interval shrink. The finite operator h contributes nothing, and the delta term leaves

    ψ_i(0⁺) = exp(iκμ) φ_i = φ_i + iκμ φ_i + O(κ²).      (1)

The factor is a local phase, so the density is the same just before and just after the kick.

2. The dipole signal to first order in κ

Write ψ_i(t) = exp(−iε_i t)[φ_i + Σ_a X_ai(t) φ_a + occupied part]. Orthonormality makes the first-order coefficients of the occupied part anti-Hermitian, and they then cancel in the density. What remains is

    δn = Σ_ai (X_ai φ_i†φ_a + c.c.).

Let K(r,r') be the real symmetric kernel δv(r)/δn(r'). Projecting the linearised equation on φ_a gives

    i dX/dt = A X + B X*,      (2)

    A_ai,bj = (ε_a − ε_i) δ_ab δ_ij + ∫∫ φ_a†φ_i K φ_j†φ_b,
    B_ai,bj = ∫∫ φ_a†φ_i K φ_b†φ_j.

From the symmetry of K, A is Hermitian and B is symmetric. Stack X over X* in a vector w, and let d be the stack of μ_ai over μ_ai*. With σ = diag(1, −1) and the Hermitian matrix M = [[A, B], [B*, A*]], equation (2) and its conjugate read i dw/dt = σM w. The kick (1) gives w(0⁺) = iκσd, and the induced dipole is δμ = d†w. Hence

    δμ(t) = iκ d† exp(−iσMt) σ d.      (3)

Premise (d): σM is diagonalisable with real, nonzero eigenvalues Ω_n. Its eigenvectors z_n can then be chosen with z_m†σz_n = η_n δ_mn and η_n = ±1, because σM is self-adjoint in the non-degenerate form z†σz. Completeness reads Σ_n η_n z_n z_n† = σ, so

    δμ(t) = iκ Σ_n η_n |d†z_n|² exp(−iΩ_n t).

The modes come in pairs. If z is the stack of x over y with values (Ω, η), then the stack of y* over x* is a mode with (−Ω, −η), and its overlap with d is the complex conjugate of d†z. Adding the two members of each pair, and labelling the pair by its member with η = +1, gives

    δμ(t)/κ = 2 Σ_n |D_n|² sin(Ω_n t),   D_n = d†z_n.      (4)

For one transition with real A = a, B = b and |a| > |b|, this is Ω = ±√(a² − b²) with the sign of a, and |D|² = μ²Ω/(a + b).

The sign of Ω_n matters here. Without the kernel K, Ω_n = ε_a − ε_i. This is positive for a transition to an empty state of higher energy, and negative for a transition to the lower continuum.

3. From signal to spectrum

Define the damped polarisability

    α(ω) = (1/κ) ∫₀^∞ δμ(t) exp(−Γt) exp(iωt) dt.

Using 2 sin(Ωt) sin(ωt) = cos((ω−Ω)t) − cos((ω+Ω)t) and ∫₀^∞ cos(Δt) exp(−Γt) dt = Γ/(Δ² + Γ²), equation (4) gives

    Im α(ω) = Σ_n |D_n|² { Γ/[(ω−Ω_n)² + Γ²] − Γ/[(ω+Ω_n)² + Γ²] }.      (5)

Each resonant term falls to half its peak at |ω − Ω_n| = Γ. So Γ is the half width at half maximum, and the full width is 2Γ.

The factor ω comes from energy balance. In a field E₀ cos ωt the dipole is Re[α E₀ exp(−iωt)], and the mean power taken from the field is the average of E dμ/dt, which is ½ ω Im α E₀². Absorption is therefore proportional to ω Im α. A convenient normalisation is

    S(ω) = (2ω/π) Im α(ω).      (6)

As Γ → 0, a mode with Ω_n > 0 contributes the area f_n = 2Ω_n|D_n|² to S. Dividing the power by the intensity cE₀²/(8π) gives the cross section σ_abs = 4πω Im α/c = (2π²/c) S. For randomly oriented clusters, average S over kicks along x, y and z.

A mode with Ω_n < 0 appears at ω = |Ω_n| with negative area. The empty lower continuum gives such modes: an electron could release energy by dropping into it.

4. Finite run length

If the record stops at T, the resonant line shape at detuning Δ is the real part of

    ∫₀^T exp((iΔ − Γ)t) dt = [1 − exp((iΔ − Γ)T)]/(Γ − iΔ).      (7)

Two equal lines at separation δ add up to a curve that is symmetric about their midpoint. If g is the single-line shape, the curvature at the midpoint is 2g″(δ/2), and a dip appears there when this is positive.

Without damping, g(Δ) = sin(ΔT)/Δ. The curvature turns positive once δ exceeds 4.16/T. At δ = 2π/T the midpoint falls on the first zero of both lines, so the sum vanishes there, while at each line centre it equals T. This is the meaning of "resolution about 2π/T".

With damping, the last term of (7) is at most exp(−ΓT)/Γ, which is the fraction exp(−ΓT) of the peak height 1/Γ. Once that fraction is small, g is the Lorentzian of (5). Its curvature changes sign at Δ = Γ/√3, so two lines show a dip when

    δ > 2Γ/√3.      (8)

To keep the cut-off below a fraction ϵ of the peak, choose T = ln(1/ϵ)/Γ.

5. Sampling and the gap

The code records the signal at t_k = kτ, with τ the time step. For any integer m,

    sin(Ω kτ) = sin((Ω − 2πm/τ) kτ),      (9)

because the two arguments differ by 2πmk. Frequencies that differ by 2π/τ give identical records. A frequency is recorded as itself when |Ω| < π/τ. For an oscillation at the gap frequency this means

    τ < π/(2c²) = 8.36 × 10⁻⁵ atomic units = 2.02 × 10⁻²¹ s.      (10)

Transitions with |Ω| above 2c² need a correspondingly shorter step. For a line at ω₀ alone the condition is τ < π/ω₀.

How much signal sits at the gap? Since i[h, −x] = −cα_x, the time derivative of the dipole is the expectation value of −cα_x. The local phase in (1) commutes with α_x, so the kick does not change this value, and in the stationary initial state it is zero. Differentiating (4) at t = 0⁺ therefore gives

    Σ_n 2Ω_n |D_n|² = 0.      (11)

The premises here are a complete one-particle space and a sum that may be differentiated term by term. The strengths of the gap modes thus add up to −F, where F is the summed strength of all other modes. If every gap mode has |Ω_n| ≥ Ω_g, their amplitudes in (4) obey

    Σ_gap 2|D_n|² ≤ F/Ω_g.      (12)

A line of strength f at ω₀ has amplitude f/ω₀. The summed gap amplitude is then at most (F/f)(ω₀/Ω_g) times that of the line. If τ violates (10), this bounds the gap signal that can be folded to lower frequencies. By (9), any other mode with |Ω_n| > π/τ is folded as well.

6. The exponential midpoint rule

One step of the rule is

    ψ(t + τ) ≈ exp(−iτ h_mid) ψ(t),      (13)

where h_mid is the Kohn–Sham operator at the middle of the step. I take a finite orthonormal basis, so that h is a finite Hermitian matrix.

Unitarity. For Hermitian h_mid, the adjoint of exp(−iτh_mid) is exp(+iτh_mid), its inverse. Norms and orthogonality are conserved for every τ, including steps longer than (10). If h does not change in time, (13) is the true evolution operator, so the recorded phases are right and only the ambiguity (9) remains.

Local error. Put s = 0 at the middle of the step, with h(s) = h₀ + s h′ + ½s² h″ + O(s³); in this section h₀ means h at s = 0. Let U(τ/2, s) be the true evolution from s to the end of the step. Differentiating U(τ/2, s) exp(−ih₀(s + τ/2)) and integrating from −τ/2 to τ/2 gives

    U − exp(−iτh₀) = −i ∫ U(τ/2, s) [h(s) − h₀] exp(−ih₀(s + τ/2)) ds.      (14)

In the term with s h′, the value of the surrounding product at s = 0 drops out by symmetry. The slope of that product is i[h₀, h′] to lowest order, and ∫s² ds = τ³/12. The term with h″ contributes −iτ³h″/24. Together,

    U − exp(−iτh₀) = τ³ { [h₀, h′]/12 − i h″/24 } + O(τ⁴).      (15)

Global error for a given h(t). The difference between the two products of N = T/τ steps is a sum of N terms. Each contains one local error between unitary factors, which do not change its norm. The total is at most N·Cτ³ = CTτ², which is second order.

Global error with a density-dependent h. Take h_mid as the mean of h at the two ends of the step, iterated to self-consistency. On the true path this mean differs from the midpoint operator by O(τ²), which adds O(τ³) to the local error. Let e_k be the orbital error after k steps and L a Lipschitz constant of h with respect to the orbitals. By the same integral as in (14), an error in h_mid enters the step multiplied by at most τ. So

    e_(k+1) ≤ e_k + ½Lτ(e_k + e_(k+1)) + Cτ³.

For Lτ ≤ 1, solving for e_(k+1) gives e_(k+1) ≤ (1 + 2Lτ)e_k + 2Cτ³. Starting from e₀ = 0 and summing the geometric series,

    e_N ≤ Cτ² [exp(2LT) − 1]/L.      (16)

The global error is again of order τ². After a weak kick h′ and h″ are proportional to κ, hence so is C, and the error of δμ/κ is of order τ² as well. 

7. Numbers for the Pt L3 window

I place one model line at the photon energy you gave, ω₀ = 11.6 keV = 426 hartree. The damping is an assumed half width Γ = 2.5 eV, and the assumed cut-off fraction is ϵ = 0.001. The results describe this model signal.

Run length: T = ln(1/ϵ)/Γ = 75.2 atomic units = 1.82 fs.

Resolution: 2π/T corresponds to 2.27 eV, and the dip criterion (8) to 2.89 eV. The second value is the larger one, so in this run the damping sets the resolution. The full width of the line is 5 eV.

Step: the line alone requires τ < π/ω₀ = 0.00737 atomic units. The gap frequency requires τ < 8.36 × 10⁻⁵ atomic units, a bound shorter by the factor 2c²/ω₀ = 88.1.

Two choices of step compare as follows.

• τ = 0.00004 atomic units satisfies both bounds and takes 1.88 × 10⁶ steps.

• τ = 0.002 atomic units satisfies the bound for the line but not the one for the gap, and takes 3.76 × 10⁴ steps. The propagation stays unitary. By (9) with m = 12, an oscillation at 2c² is recorded at 3.85 keV. Transitions with |Ω| = 2πm/τ ± ω₀ are recorded at 11.6 keV itself, and the lower continuum contains such frequencies because it has no lower end. With Ω_g set to 2c² in the model, (12) bounds the summed gap amplitude by 0.0114 F/f times that of the line.

So a run aimed at 11.6 keV does not have to follow the gap in order to stay unitary or, if h does not change in time, to record the line at its own frequency. It has to follow the gap if the signal at 2c² is to appear at 2c². With the longer step, that signal is folded into the recorded band, and (12) limits its summed amplitude.